**On "N emitters in a lossy cavity": what is being assumed.**
The model follows a Rb Raman laser. Each of $N$ identical atoms has two ground hyperfine levels, $|\uparrow\rangle$ and $|\downarrow\rangle$. A dressing laser of constant phase lets an atom go from $|\uparrow\rangle$ to $|\downarrow\rangle$ while emitting a photon into the cavity mode $a$. The optically excited level is taken as already eliminated, its light shifts are absorbed into the resonance condition, and the effective coupling $g$ is equal for all atoms. In the resonant rotating frame

$$H=\hbar g\,(a^\dagger J^-+J^+a),\qquad J^\pm=\sum_j\sigma_j^\pm ,$$

with $\sigma^+=|\uparrow\rangle\langle\downarrow|$, $\sigma^-=(\sigma^+)^\dagger$ and $\sigma^z=|\uparrow\rangle\langle\uparrow|-|\downarrow\rangle\langle\downarrow|$. The dissipators are $\kappa\mathcal D[a]$, $w\sum_j\mathcal D[\sigma_j^+]$ (repump) and $\gamma\sum_j\mathcal D[\sigma_j^-]$ (individual decay), where $\mathcal D[L]\rho=L\rho L^\dagger-\tfrac12\{L^\dagger L,\rho\}$. The cavity input is vacuum. All rates are angular rates, and $\kappa$ is the decay rate of the photon number.

For averages one needs the adjoint form

$$\mathcal D^\dagger[L]A=\tfrac12\left(L^\dagger[A,L]+[L^\dagger,A]L\right).$$

**On "eliminating the cavity": where the 4 comes from.**
The field obeys $\dot a=-\tfrac{\kappa}{2}a-igJ^-+{}$vacuum noise. Assume that $J^-$ varies at rates far below $\kappa$. Integrating, with $J^-$ taken out of the memory integral, gives

$$a=-\frac{2ig}{\kappa}J^-+a_{\rm free}.$$

For an atomic operator $A$, the Hamiltonian part of the motion is $ig\left(a^\dagger[J^-,A]+[J^+,A]a\right)$. In this order $a_{\rm free}$ acts on the vacuum at the far right and $a^\dagger_{\rm free}$ at the far left, so neither contributes to an average. Substitution leaves

$$\frac{2g^2}{\kappa}\left(J^+[A,J^-]+[J^+,A]J^-\right)=\Gamma_c\,\mathcal D^\dagger[J^-]A,\qquad \Gamma_c=\frac{4g^2}{\kappa}.$$

The photon output rate is $R=\kappa\langle a^\dagger a\rangle=\Gamma_c\langle J^+J^-\rangle$.

**On "by symmetry": why the dipole average is zero.**
The reduced master equation is unchanged by exchange of atoms and by $\sigma_j^-\to e^{i\phi}\sigma_j^-$. Start from all atoms in $|\downarrow\rangle$, a state with both symmetries. Then $\langle\sigma_j^-\rangle=0$ at all times, and so is every average with unequal numbers of $\sigma^+$ and $\sigma^-$. Two numbers carry the description:

$$z=\langle\sigma_1^z\rangle,\qquad c=\langle\sigma_1^+\sigma_2^-\rangle .$$

Exchange of atoms 1 and 2 turns $c$ into $c^*$, so $c$ is real. Counting equal and unequal pairs gives

$$R=\Gamma_c\left[\tfrac N2(1+z)+N(N-1)c\right].$$

**On "the inversion equation": no factoring of averages yet.**
The repump gives $\mathcal D^\dagger[\sigma^+]\sigma^z=1-\sigma^z$ and individual decay gives $\mathcal D^\dagger[\sigma^-]\sigma^z=-(1+\sigma^z)$. For the collective term, $[\sigma^z,\sigma^-]=-2\sigma^-$ and $[\sigma^+,\sigma^z]=-2\sigma^+$ lead to

$$\mathcal D^\dagger[J^-]\sigma_1^z=-(J^+\sigma_1^-+\sigma_1^+J^-).$$

Hence

$$\dot z=w(1-z)-(\gamma+\Gamma_c)(1+z)-2\Gamma_c(N-1)c .\tag{1}$$

Multiplied by $N/2$ in the steady state, this is a balance of excitations:

$$\tfrac N2w(1-z)=\tfrac N2\gamma(1+z)+R.$$

**On "the correlation equation": the terms that are easy to lose.**
Repump and individual decay each damp $\sigma^\pm$ at half their rate, so together they damp $\sigma_1^+\sigma_2^-$ at $w+\gamma$. For the collective part, $[\sigma_1^+\sigma_2^-,J^-]=\sigma_1^z\sigma_2^-$ and $[J^+,\sigma_1^+\sigma_2^-]=\sigma_1^+\sigma_2^z$, so

$$\mathcal D^\dagger[J^-]\sigma_1^+\sigma_2^-=\tfrac12\left(J^+\sigma_1^z\sigma_2^-+\sigma_1^+\sigma_2^zJ^-\right).$$

Split $J^\pm$ into atoms 1, 2 and the rest. With $\sigma^+\sigma^z=-\sigma^+$, $\sigma^z\sigma^-=-\sigma^-$ and $\sigma^+\sigma^-=\tfrac12(1+\sigma^z)$, the average becomes

$$\dot c=-(w+\gamma+\Gamma_c)c+\tfrac{\Gamma_c}2\left(z+\langle\sigma_1^z\sigma_2^z\rangle\right)+\Gamma_c(N-2)\langle\sigma_1^z\sigma_2^+\sigma_3^-\rangle .$$

**On "closing the hierarchy": what is dropped.**
Setting the third cumulant to zero means

$$\langle ABC\rangle=\langle A\rangle\langle BC\rangle+\langle B\rangle\langle AC\rangle+\langle C\rangle\langle AB\rangle-2\langle A\rangle\langle B\rangle\langle C\rangle .$$

For $A=\sigma_1^z$, $B=\sigma_2^+$, $C=\sigma_3^-$, phase symmetry removes all but the first term, which is $zc$. A second, separate premise is $\langle\sigma_1^z\sigma_2^z\rangle=z^2$. Then

$$\dot c=-\left[w+\gamma+\Gamma_c-(N-2)\Gamma_cz\right]c+\tfrac{\Gamma_c}2z(1+z).\tag{2}$$

**On "at large N": which ratios are held fixed.**
Let $x=w/(N\Gamma_c)$ stay fixed, with $x>0$ and $x\ne1$, while $N\to\infty$ and $\gamma/(N\Gamma_c)\to0$. These limits imply $w\gg\gamma$ and $w\gg\Gamma_c$. Dividing the steady-state forms of (1) and (2) by $N\Gamma_c$ leaves

$$x(1-z)=2c,\qquad (x-z)c=0 .$$

There are two solutions:

- Branch A: $z=x$, $c=\tfrac12x(1-x)$.
- Branch B: $z=1$, $c=0$.

The Jacobian of $\left(x(1-z)-2c,\;(z-x)c\right)$ with respect to $(z,c)$ has determinant $x(1-x)$ on A and $-x(1-x)$ on B. Neither vanishes, so the discarded small terms shift the solutions continuously and create no jump.

**On "the physical solution": how the other branch is excluded.**
Keep the source term in (2) near branch B. With $z\to1$ it gives $(x-1)c=1/N$ to leading order, hence

$$R_B=N\Gamma_c\left(1+\frac1{x-1}\right)=N\Gamma_c\frac{x}{x-1}.$$

For $x<1$ this is negative, which is impossible because $J^+J^-$ is a positive operator. For $x>1$ branch A has $z>1$, which is impossible because $\sigma^z$ has eigenvalues $\pm1$. So A holds below $x=1$ and B above it.

Branch A is also stable there. In time units of $1/(N\Gamma_c)$ its Jacobian has trace $-x<0$ and determinant $x(1-x)>0$, so both eigenvalues have negative real parts. For $0<w<N\Gamma_c$ the result is therefore

$$\boxed{\langle\sigma^z\rangle=\frac{w}{N\Gamma_c},\qquad\langle\sigma_1^+\sigma_2^-\rangle=\frac{w}{2N\Gamma_c}\left(1-\frac{w}{N\Gamma_c}\right)}$$

**On "peaks, then stops": what stops.**
To leading order, completing the square gives

$$R=N^2\Gamma_c\,\frac{x(1-x)}2=N^2\Gamma_c\left[\frac18-\frac12\left(x-\frac12\right)^2\right].$$

The maximum is $N^2\Gamma_c/8$ photons per unit time, at $w=N\Gamma_c/2$. The part of order $N^2$ vanishes at $w=N\Gamma_c$. Above that point the emission continues as $R_B$, which is of order $N$.

**On "the linewidth": why the leading order is not enough.**
The spectrum follows from $S(\tau)=\langle J^+(t+\tau)J^-(t)\rangle$. By the quantum regression theorem for a Markovian master equation, $\sigma_1^+(t+\tau)$ evolves under the same adjoint generator, in which

$$\mathcal D^\dagger[J^-]\sigma_1^+=\tfrac12J^+\sigma_1^z=-\tfrac12\sigma_1^++\tfrac12\sum_{k\ne1}\sigma_k^+\sigma_1^z .$$

Apply the same third-cumulant rule to $\langle\sigma_k^+\sigma_1^z(t+\tau)\,J^-(t)\rangle$ and sum over the atoms. For $\tau>0$,

$$\frac{dS}{d\tau}=-\frac{\Delta}{2}S,\qquad \Delta=w+\gamma+\Gamma_c-(N-1)\Gamma_cz .$$

Since $S(-\tau)=S(\tau)^*$ in the steady state, the spectrum is proportional to $\Delta/(\omega^2+\Delta^2/4)$. Its full width at half maximum is $\Delta$, relative to the dressing laser.

Inserting $z=x$ merely cancels the terms of order $N\Gamma_c$. The remainder comes from the steady state of (2), which states

$$w+\gamma+\Gamma_c-(N-2)\Gamma_cz=\Gamma_c\frac{z(1+z)}{2c}.$$

Subtract $\Gamma_cz$ and insert branch A:

$$\Delta=\Gamma_c\left[\frac{z(1+z)}{2c}-z\right]\;\longrightarrow\;\Gamma_c\left[\frac{1+x}{1-x}-x\right]=\Gamma_c\frac{1+x^2}{1-x}.$$

At maximum emission this is $\tfrac52\Gamma_c$. At fixed $x<1$ the closure thus gives a width of order $\Gamma_c$, without a factor $N$. The numerical factor belongs to the closure: a correction of relative order $1/N$ to a factored average would change $(N-1)\Gamma_cz$ by an amount of order $\Gamma_c$.

**On "mean field gives the same": for the inversion, not for the width.**
Mean-field theory breaks the phase symmetry and factors products of different atoms. With $s=\langle\sigma^-\rangle$,

$$\dot s=-\tfrac12\left[w+\gamma+\Gamma_c-(N-1)\Gamma_cz\right]s .$$

A steady $s\neq0$ requires the bracket to vanish. This again yields $z\to x$, and (1) with $c=|s|^2$ yields the same $c$. But the bracket is $\Delta$, so mean field predicts zero width. The source $\tfrac{\Gamma_c}2z(1+z)$, which the cumulant equation retains, makes the width finite.

**On "put in numbers": a Rb-type Raman model.**
All inputs are assumed model parameters: $N=$ 10⁶ atoms, $g=$ 1.2 × 10³ s$^{-1}$, $\kappa=$ 6 × 10⁷ s$^{-1}$ and $\gamma=$ 10 s$^{-1}$. They give

- $\Gamma_c=4g^2/\kappa=$ 0.0960 s$^{-1}$;
- upper limit of the superradiant range, $N\Gamma_c=$ 96000 s$^{-1}$;
- repump rate for maximum emission, $w=N\Gamma_c/2=$ 48000 s$^{-1}$.

The assumed separations of rates hold in this model: $\kappa/(N\Gamma_c)=$ 625 and $w/\gamma=$ 4800. The table compares the large-$N$ formulas with the numerical steady state of (1) and (2) at these inputs, with all terms kept.

| Quantity | Large-$N$ formula | Equations (1) and (2) |
|---|---:|---:|
| $\langle\sigma^z\rangle$ | 0.5000 | 0.5001 |
| $\langle\sigma_1^+\sigma_2^-\rangle$ | 0.1250 | 0.1249 |
| $R$ in s$^{-1}$ | 1.200 × 10¹⁰ | 1.199 × 10¹⁰ |
| $\Delta$ in s$^{-1}$ | 0.2400 | 0.2403 |

With the large-$N$ formulas, the cavity holds $R/\kappa=$ 200 photons on average, and the closure's linewidth is $\Delta/2\pi=$ 0.0382 Hz.